# Shortest-path rings in periodic bond networks by breadth-first search: a program that tests the result

```python
# Result under test: breadth-first search on a periodic bond network finds all
# shortest-path rings (cycles without shortcuts); diamond has exactly twelve
# six-membered rings through each atom and no other shortest-path ring.
# A node is (atom, sx, sy, sz): an atom index and an integer cell shift.
# bonds[i] is the set of nodes bonded to atom i of the home cell.
# Lengths are in nm; ring lengths and distances are counted in bonds.
import random
from collections import Counter
from itertools import combinations, product
import numpy as np
from scipy.optimize import minimize
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import shortest_path


def find_bonds(cell, frac, cutoff):
    heights = 1 / np.linalg.norm(np.linalg.inv(cell), axis=0)
    reach = np.floor(np.ptp(frac, axis=0) + cutoff / heights).astype(int)
    bonds = [set() for _ in frac]
    for shift in product(*(range(-int(r), int(r) + 1) for r in reach)):
        vectors = (frac[None] - frac[:, None] + np.array(shift)) @ cell
        length = np.sqrt((vectors**2).sum(axis=2))
        for i, j in np.argwhere((length < cutoff) & (length > 1e-9)).tolist():
            bonds[i].add((j,) + shift)
    return bonds


def neighbours(bonds, u):
    return [(j, u[1] + x, u[2] + y, u[3] + z) for j, x, y, z in bonds[u[0]]]


def relative(v, u):
    """Node v as seen after moving node u into the home cell."""
    return (v[0], v[1] - u[1], v[2] - u[2], v[3] - u[3])


def search_distances(bonds, atom, depth):
    root = (atom, 0, 0, 0)
    dist, front = {root: 0}, [root]
    for level in range(1, depth + 1):
        new_front = []
        for u in front:
            for v in neighbours(bonds, u):
                if v not in dist:
                    dist[v] = level
                    new_front.append(v)
        front = new_front
    return dist


def find_rings(bonds, max_length):
    """Per atom: accepted rings and candidates (before shortcut test)."""
    tables = [search_distances(bonds, i, max_length // 2)
              for i in range(len(bonds))]

    def no_shortcut(ring):
        n, half = len(ring), len(ring) // 2
        return all(tables[ring[i][0]][relative(ring[(i + half) % n], ring[i])]
                   == half for i in range(n))

    accepted, candidates = [], []
    for atom, dist in enumerate(tables):
        root = (atom, 0, 0, 0)
        good, tried = Counter(), Counter()
        paths = {root: [()]}          # shortest paths, root left out
        for v, half in dist.items():  # insertion order = increasing distance
            if half == 0:
                continue
            around = neighbours(bonds, v)
            paths[v] = [p + (v,) for u in around
                        if dist.get(u) == half - 1 for p in paths[u]]
            found = []
            for p, q in combinations(paths[v], 2):
                if set(p[:-1]).isdisjoint(q[:-1]):
                    found.append((root,) + p + q[:-1][::-1])
            if 2 * half + 1 <= max_length:
                for w in around:      # w already has its paths: pair seen once
                    if dist.get(w) == half and w in paths:
                        for p in paths[v]:
                            for q in paths[w]:
                                if set(p).isdisjoint(q):
                                    found.append((root,) + p + q[::-1])
            for ring in found:
                tried[len(ring)] += 1
                if no_shortcut(ring):
                    good[len(ring)] += 1
        accepted.append(good)
        candidates.append(tried)
    return accepted, candidates


def enumerate_rings(bonds, atom, max_length):
    """Independent road: list all simple cycles, test all pairs of members."""
    ball = {(atom, 0, 0, 0)}
    for _ in range(max_length // 2 + 1):
        ball |= {v for u in ball for v in neighbours(bonds, u)}
    nodes = sorted(ball)
    index = {v: k for k, v in enumerate(nodes)}
    links = [[index[v] for v in neighbours(bonds, u) if v in index]
             for u in nodes]
    matrix = np.zeros((len(nodes), len(nodes)))
    for k, row in enumerate(links):
        matrix[k, row] = 1
    gap = shortest_path(csr_matrix(matrix), unweighted=True)
    start = index[(atom, 0, 0, 0)]
    from_start = gap[start].tolist()
    cycles, rings, stack = Counter(), Counter(), [(start,)]
    while stack:
        path = stack.pop()
        n = len(path)
        for v in links[path[-1]]:
            if v == start:
                if n > 2 and path[1] < path[-1]:
                    cycles[n] += 1
                    sep = np.abs(np.subtract.outer(np.arange(n), np.arange(n)))
                    along = np.minimum(sep, n - sep)
                    rings[n] += bool(np.all(gap[np.ix_(path, path)] == along))
            elif v not in path and from_start[v] <= max_length - n:
                stack.append(path + (v,))
    return cycles, rings


def rings_per_cell(per_atom):
    total = sum(per_atom, Counter())
    assert all(count % n == 0 for n, count in total.items())
    return Counter({n: count // n for n, count in total.items()})


def toggle(bonds, u, v):
    bonds[u[0]] ^= {relative(v, u)}
    bonds[v[0]] ^= {relative(u, v)}


def switch(bonds, a, b, c, d):
    """Chain a-b-c-d: replace bonds a-b and c-d by a-c and b-d."""
    for u, v in ((a, b), (c, d), (a, c), (b, d)):
        toggle(bonds, u, v)


def show(counter):
    return ", ".join(f"{n}:{counter[n]}" for n in sorted(counter)
                     if counter[n]) or "none"


lattice, cutoff = 0.543, 0.285
bond = lattice * np.sqrt(3) / 4
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
fcc_sites = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
cubic_sites = np.vstack([fcc_sites, fcc_sites + 0.25])
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def supercell(m):
    corners = np.array(list(product(range(m), repeat=3)))
    frac = (corners[:, None] + cubic_sites[None]).reshape(-1, 3) / m
    return m * lattice * np.eye(3), frac


print(f"Silicon lattice constant (rough): {lattice:.3f} nm")
print(f"Bond length: {bond:.4f} nm")
print(f"Second-neighbour distance: {lattice / np.sqrt(2):.4f} nm")
print(f"Bond cutoff: {cutoff:.3f} nm")

# Diamond, two-atom primitive cell
cell2, frac2 = lattice * fcc, np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
diamond = find_bonds(cell2, frac2, cutoff)
good, tried = find_rings(diamond, 12)
assert all(count == Counter({6: 12}) for count in good)
dist = search_distances(diamond, 0, 6)
system = np.vstack([lattice * tetra.T, np.ones(4)])
for node, steps in dist.items():
    position = (frac2[node[0]] + np.array(node[1:])) @ cell2
    n_vector = np.linalg.solve(system, np.append(position, node[0]))
    assert np.allclose(n_vector, np.round(n_vector), atol=1e-8)
    assert round(np.abs(n_vector).sum()) == steps
shells = Counter(dist.values())
cycles, listed = enumerate_rings(diamond, 0, 8)
assert listed == Counter({6: 12})
print("Diamond atoms at distance 1 to 6 bonds:",
      ", ".join(str(shells[k]) for k in range(1, 7)))
print("Ring lists below read length:count")
print("Diamond, candidates per atom, to length 12:", show(tried[0]))
print("Diamond, accepted rings per atom, to length 12:", show(good[0]))
print("Diamond, all simple cycles per atom, to length 8:", show(cycles))

# Cell shifts thrown away: the network closes on itself
for m, longest in ((1, 8), (2, 8)):
    true_bonds = find_bonds(*supercell(m), cutoff)
    folded = [{(v[0], 0, 0, 0) for v in row} for row in true_bonds]
    assert all(len(row) == 4 for row in folded)
    kept = find_rings(true_bonds, longest)[0]
    false = find_rings(folded, longest)[0]
    assert all(count == Counter({6: 12}) for count in kept)
    if m == 1:
        assert all(count == Counter({4: 18}) for count in false)
    else:
        assert all(count[8] > 0 for count in false)
    print(f"Folded {8 * m**3}-atom cell, rings per atom, to length {longest}:",
          show(false[0]))

# Ideal beta-cristobalite: oxygen at the middle of each silicon-silicon link
oxide_lattice = 0.716
oxide_frac = np.vstack([frac2, (tetra / 2) @ np.linalg.inv(fcc)])
oxide = find_bonds(oxide_lattice * fcc, oxide_frac, 0.20)
assert [len(row) for row in oxide] == [4, 4, 2, 2, 2, 2]
oxide_rings = find_rings(oxide, 14)[0]
assert all(c == Counter({12: 12}) for c in oxide_rings[:2])
assert all(c == Counter({12: 6}) for c in oxide_rings[2:])
print(f"Ideal beta-cristobalite lattice constant (rough): {oxide_lattice} nm")
print(f"Its Si-O bond length: {oxide_lattice * np.sqrt(3) / 8:.4f} nm")
print("Its rings per Si atom, to length 14:", show(oxide_rings[0]))
print("Its rings per O atom, to length 14:", show(oxide_rings[2]))

# Hexagonal diamond: a different crystal with the same coordination
a_hex, c_hex, z = bond * np.sqrt(8 / 3), bond * 8 / 3, 1 / 16
hex_cell = np.array([[a_hex, 0, 0],
                     [-a_hex / 2, a_hex * np.sqrt(3) / 2, 0], [0, 0, c_hex]])
hex_frac = np.array([[1/3, 2/3, z], [2/3, 1/3, z + 0.5],
                     [2/3, 1/3, -z], [1/3, 2/3, 0.5 - z]])
hexagonal = find_bonds(hex_cell, hex_frac, cutoff)
assert all(len(row) == 4 for row in hexagonal)
hex_short = find_rings(hexagonal, 8)[0]
assert all(hex_short[i] == enumerate_rings(hexagonal, i, 8)[1]
           for i in range(4))
print("Hexagonal diamond, rings per atom, to length 12:",
      show(find_rings(hexagonal, 12)[0][0]))

# Randomly switched network: search against full enumeration
rng = random.Random(5)
mixed = find_bonds(*supercell(2), cutoff)
switches = 0
while switches < 20:
    b = (rng.randrange(len(mixed)), 0, 0, 0)
    a, c = rng.sample(sorted(neighbours(mixed, b)), 2)
    d = rng.choice(sorted(neighbours(mixed, c)))
    if (len({a[0], b[0], c[0], d[0]}) == 4
            and relative(c, a) not in mixed[a[0]]
            and relative(d, b) not in mixed[b[0]]):
        switch(mixed, a, b, c, d)
        switches += 1
assert all(len(row) == 4 for row in mixed)
mixed_rings = find_rings(mixed, 8)[0]
checked = range(0, len(mixed), 2)
for i in checked:
    assert mixed_rings[i] == enumerate_rings(mixed, i, 8)[1]
mixed_total = rings_per_cell(mixed_rings)
assert mixed_total[5] > 0 and mixed_total[7] > 0
print(f"Random test network: {len(mixed)} atoms, {switches} switches,",
      f"{len(checked)} atoms checked by enumeration")
print("Its rings per cell, to length 8:", show(mixed_total))

# Worked example: one bond switch in a 216-atom silicon cell
cell, frac = supercell(3)
perfect = find_bonds(cell, frac, cutoff)
perfect_total = rings_per_cell(find_rings(perfect, 12)[0])


def place(node, fractions):
    return (fractions[node[0]] + np.array(node[1:])) @ cell


b = (0, 0, 0, 0)
a, c = sorted(neighbours(perfect, b))[:2]
d = next(v for v in neighbours(perfect, c)
         if np.allclose(place(v, frac) - place(c, frac),
                        place(b, frac) - place(a, frac)))
switched = [set(row) for row in perfect]
switch(switched, a, b, c, d)
assert all(len(row) == 4 for row in switched)
switched_rings = find_rings(switched, 12)[0]
switched_total = rings_per_cell(switched_rings)
assert switched_total[5] == 4
intact = sum(count == Counter({6: 12}) for count in switched_rings)
print(f"Silicon cell: {len(frac)} atoms, edge {cell[0, 0]:.3f} nm")
print("Perfect cell, rings per cell, to length 12:", show(perfect_total))
print("One switch, rings per cell, to length 12:", show(switched_total))
print("Rings through chain atom A:", show(switched_rings[a[0]]))
print("Rings through chain atom B:", show(switched_rings[b[0]]))
print(f"Atoms keeping exactly twelve six-rings: {intact} of {len(frac)}")

# Relax positions with Keating springs; energy in units of 2 * alpha * bond^2.
# Here beta/alpha = 2 * ratio = 0.6, against about 0.3 for silicon: stretching
# is too soft, which exaggerates the spread of the relaxed bond lengths.
ratio = 0.3
order = [sorted(row) for row in switched]
partner = np.array([[v[0] for v in row] for row in order])
offset = np.array([[v[1:] for v in row] for row in order]) @ cell / bond
weight = np.full((4, 4), 3 * ratio / 16)
np.fill_diagonal(weight, 3 / 32)
target = np.full((4, 4), -1 / 3)
np.fill_diagonal(target, 1)


def spring_energy(flat):
    x = flat.reshape(-1, 3)
    v = x[partner] - x[:, None] + offset
    error = v @ v.transpose(0, 2, 1) - target
    pull = 4 * (weight * error) @ v
    gradient = -pull.sum(axis=1)
    np.add.at(gradient, partner, pull)
    return (weight * error**2).sum(), gradient.ravel()


noise = np.random.default_rng(3)
begin = frac @ cell / bond + noise.normal(0, 0.02, frac.shape)
relaxed = minimize(spring_energy, begin.ravel(), jac=True, method="L-BFGS-B",
                   options=dict(maxiter=3000, maxfun=6000, ftol=1e-14,
                                gtol=1e-8))
assert np.abs(spring_energy(relaxed.x)[1]).max() < 1e-4
new_frac = relaxed.x.reshape(-1, 3) * bond @ np.linalg.inv(cell)
wide = find_bonds(cell, new_frac, 0.45)
bonded, apart = [], []
for i in range(len(frac)):
    for v in wide[i] | switched[i]:
        length = np.linalg.norm(place(v, new_frac) - new_frac[i] @ cell)
        (bonded if v in switched[i] else apart).append(length)
assert max(bonded) < min(apart)
middle = (max(bonded) + min(apart)) / 2
assert find_bonds(cell, new_frac, middle) == switched
print(f"Half the Keating bending/stretching ratio: {ratio}")
print(f"Relaxed bonds: {min(bonded):.4f} to {max(bonded):.4f} nm")
print(f"Shortest non-bonded distance: {min(apart):.4f} nm")
print(f"Cutoff at the middle of the gap: {middle:.4f} nm")

# Neglected effects: thermal displacement and a missing bond
snapshots = 5
print(f"Thermal test: {snapshots} snapshots, {2 * len(frac)} bonds each")
for sigma in (0.008, 0.016, 0.024):
    wrong = 0
    for _ in range(snapshots):
        moved = new_frac + noise.normal(0, sigma, frac.shape) / cell[0, 0]
        seen = find_bonds(cell, moved, middle)
        wrong += sum(len(p ^ q) for p, q in zip(seen, switched)) / 2
    print(f"Displacement {sigma:.3f} nm per axis, wrong bonds per snapshot:",
          f"{wrong / snapshots:.1f}")
broken = [set(row) for row in perfect]
toggle(broken, a, b)
broken_total = rings_per_cell(find_rings(broken, 12)[0])
assert perfect_total[6] - broken_total[6] == 6
print("One bond missing, rings per cell, to length 12:", show(broken_total))
print("Six-rings lost with one bond:", perfect_total[6] - broken_total[6])
print("all good")
```

Output:

```
Silicon lattice constant (rough): 0.543 nm
Bond length: 0.2351 nm
Second-neighbour distance: 0.3840 nm
Bond cutoff: 0.285 nm
Diamond atoms at distance 1 to 6 bonds: 4, 12, 24, 42, 64, 92
Ring lists below read length:count
Diamond, candidates per atom, to length 12: 6:12, 8:12, 10:108, 12:144
Diamond, accepted rings per atom, to length 12: 6:12
Diamond, all simple cycles per atom, to length 8: 6:12, 8:24
Folded 8-atom cell, rings per atom, to length 8: 4:18
Folded 64-atom cell, rings per atom, to length 8: 6:12, 8:114
Ideal beta-cristobalite lattice constant (rough): 0.716 nm
Its Si-O bond length: 0.1550 nm
Its rings per Si atom, to length 14: 12:12
Its rings per O atom, to length 14: 12:6
Hexagonal diamond, rings per atom, to length 12: 6:12
Random test network: 64 atoms, 20 switches, 32 atoms checked by enumeration
Its rings per cell, to length 8: 3:1, 5:16, 6:39, 7:44, 8:35
Silicon cell: 216 atoms, edge 1.629 nm
Perfect cell, rings per cell, to length 12: 6:432
One switch, rings per cell, to length 12: 5:4, 6:420, 7:8
Rings through chain atom A: 5:2, 6:6, 7:4
Rings through chain atom B: 5:2, 6:4, 7:8
Atoms keeping exactly twelve six-rings: 182 of 216
Half the Keating bending/stretching ratio: 0.3
Relaxed bonds: 0.1987 to 0.2452 nm
Shortest non-bonded distance: 0.3348 nm
Cutoff at the middle of the gap: 0.2900 nm
Thermal test: 5 snapshots, 432 bonds each
Displacement 0.008 nm per axis, wrong bonds per snapshot: 0.0
Displacement 0.016 nm per axis, wrong bonds per snapshot: 3.8
Displacement 0.024 nm per axis, wrong bonds per snapshot: 31.2
One bond missing, rings per cell, to length 12: 6:426, 10:3
Six-rings lost with one bond: 6
all good
```
